# Symmetry and Strength of the Four Bonding Pairs in Tetrameric Methyllithium: a program that tests the result

```python
"""
Result under test: in Td (CH3Li)4 the four methyl donor orbitals and the four
radial lithium hybrids each span A1 + T2. They allow one a1 and three t2
bonding orbitals. A non-zero coupling in each symmetry lowers the donor level;
bonding character also needs a positive donor-lithium overlap population.

Symbols: donor i is the lone-pair orbital of methyl i, opposite lithium i.
A lithium hybrid is (s + lam*p_in)/sqrt(1+lam^2); lam > 0 points inward.
near/far: matrix element of a donor with an adjacent/opposite lithium.
S: overlap matrix; F: Fock matrix in eV. Lengths are in angstrom.
Level of theory: restricted Hartree-Fock, 6-31G, isolated molecule, with
density fitting for the cluster and exact integrals for the fragments.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import eigh, block_diag
from pyscf import gto, scf, lib

lib.num_threads(1)
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
BASIS = "6-31g"
FIT_BASIS = "def2-universal-jkfit"

# Assumed round geometry
li_li, li_c, c_h, tilt_deg = 2.40, 2.20, 1.10, 68.0
axes = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
r_li = li_li * np.sqrt(3 / 8)
r_c = r_li / 3 + np.sqrt(li_c**2 - 8 * r_li**2 / 9)


def cluster_atoms(twist):
    """twist=+1: C-H over adjacent Li; twist=-1: C-H over Li-Li edges."""
    atoms = [("Li", r_li * d) for d in axes]
    tilt = np.radians(tilt_deg)
    for i in range(4):
        outward = -axes[i]
        carbon = r_c * outward
        atoms.append(("C", carbon))
        for j in range(4):
            if j != i:
                side = axes[j] - (axes[j] @ outward) * outward
                side /= np.linalg.norm(side)
                bond = np.cos(tilt) * outward + twist * np.sin(tilt) * side
                atoms.append(("H", carbon + c_h * bond))
    return atoms


def make_rhf(atoms, charge=0, fitted=False):
    mol = gto.M(atom=atoms, basis=BASIS, charge=charge, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    if fitted:
        mf = mf.density_fit(auxbasis=FIT_BASIS)
    return mol, mf


def run_rhf(atoms, charge=0, fitted=False):
    mol, mf = make_rhf(atoms, charge, fitted)
    mf.conv_tol = 1e-9
    mf.conv_tol_grad = 1e-6
    mf.max_cycle = 60
    mf.kernel()
    assert mf.converged
    return mol, mf


def carried_energy(atoms, occupied, fitted):
    """Energy with given orbitals carried to new positions, re-orthonormalised."""
    mol, mf = make_rhf(atoms, fitted=fitted)
    w, v = eigh(occupied.T @ mol.intor("int1e_ovlp") @ occupied)
    C = occupied @ (v / np.sqrt(w)) @ v.T
    return mf.energy_tot(dm=2 * C @ C.T) * HARTREE


def force_along(atoms, shifts, occupied, fitted, step=0.005):
    """Minus the energy slope in eV/angstrom for a joint move along shifts."""
    e = [carried_energy([(name, r + sign * step * d)
                         for (name, r), d in zip(atoms, shifts)], occupied, fitted)
         for sign in (1, -1)]
    return -(e[0] - e[1]) / (2 * step)


runs = {}
for name, twist in (("eclipsed", 1), ("staggered", -1)):
    atoms = cluster_atoms(twist)
    runs[name] = (atoms,) + run_rhf(atoms, fitted=True)
best = min(runs, key=lambda k: runs[k][2].e_tot)
other = max(runs, key=lambda k: runs[k][2].e_tot)
atoms, mol, mf = runs[best]
turn_energy = (runs[other][2].e_tot - mf.e_tot) * HARTREE / 4
S = mol.intor("int1e_ovlp")
F = mf.get_fock() * HARTREE
energy = mf.mo_energy * HARTREE
n_occ = mol.nelectron // 2
rest = mf.mo_coeff[:, :n_occ - 4]
front = mf.mo_coeff[:, n_occ - 4:n_occ]
slices = mol.aoslice_by_atom()[:, 2:4]
coords = mol.atom_coords()

# Density-fitting error, sized on one Li-CH3 unit cut from the cluster
monomer = [atoms[1]] + atoms[4:8]
mono_mol, mono_exact = run_rhf(monomer)
mono_fit = run_rhf(monomer, fitted=True)[1]
mono_occ = mono_mol.nelectron // 2
fit_total = (mono_fit.e_tot - mono_exact.e_tot) * HARTREE
fit_homo = (mono_fit.mo_energy - mono_exact.mo_energy)[mono_occ - 1] * HARTREE
assert abs(fit_total) < 0.05 and abs(fit_homo) < 0.01

# Energy-difference force against the analytic force in the same monomer
mono_grad = mono_exact.nuc_grad_method()
mono_grad.verbose = 0
analytic_force = -mono_grad.kernel()[0] @ axes[1] * HARTREE / BOHR
mono_shift = np.zeros((5, 3))
mono_shift[0] = axes[1]
difference_force = force_along(monomer, mono_shift,
                               mono_exact.mo_coeff[:, :mono_occ], False)
assert abs(analytic_force - difference_force) < 5e-3  # finite step

# Distances measured from the built coordinates
pos = coords * BOHR
assert abs(np.linalg.norm(pos[0] - pos[1]) - li_li) < 1e-5
assert abs(np.linalg.norm(pos[0] - pos[8]) - li_c) < 1e-5
hv1, hv2 = pos[5] - pos[4], pos[6] - pos[4]
hch = np.degrees(np.arccos(hv1 @ hv2 / np.linalg.norm(hv1) / np.linalg.norm(hv2)))

# The 24 operations: signed permutations that preserve the tetrahedron
ops = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.diag(signs) @ np.eye(3)[list(perm)]
        if all(np.min(np.linalg.norm(axes - R @ d, axis=1)) < 1e-9 for d in axes):
            ops.append(R)
assert len(ops) == 24
det = np.array([round(np.linalg.det(R)) for R in ops])
tr = np.array([np.trace(R) for R in ops])
square_tr = np.array([np.trace(np.abs(R)) for R in ops])
irreps = {"A1": np.ones(24), "A2": det, "E": square_tr - 1,
          "T1": det * tr, "T2": tr}
table = np.array(list(irreps.values()))
assert np.allclose(table @ table.T / 24, np.eye(5))


def ao_operation(R):
    """Action of R on the s and p functions of the cluster."""
    U = np.zeros_like(S)
    for a in range(mol.natm):
        distance = np.linalg.norm(coords - R @ coords[a], axis=1)
        b = int(np.argmin(distance))
        assert distance[b] < 1e-6
        blocks = [np.kron(np.eye(mol.bas_nctr(sh)),
                          R if mol.bas_angular(sh) == 1 else np.eye(1))
                  for sh in mol.atom_shell_ids(a)]
        U[slices[b, 0]:slices[b, 1], slices[a, 0]:slices[a, 1]] = block_diag(*blocks)
    return U


U_ops = [ao_operation(R) for R in ops]
for U in U_ops:
    assert np.allclose(U.T @ S @ U, S, atol=1e-7)
    assert np.allclose(U.T @ F @ U, F, atol=1e-3)  # SCF convergence, eV

# Lithium 2s and 2p from the Fock operator of the free Li+ ion
li_mol, li_mf = run_rhf([("Li", (0, 0, 0))], charge=1)
li_F, li_S = li_mf.get_fock(), li_mol.intor("int1e_ovlp")
labels = li_mol.ao_labels(fmt=None)
s_index = [k for k, lab in enumerate(labels) if "s" in lab[2]]
x_index = [k for k, lab in enumerate(labels) if "p" in lab[2] and lab[3] == "x"]
s_coef = eigh(li_F[np.ix_(s_index, s_index)], li_S[np.ix_(s_index, s_index)])[1][:, 1]
p_coef = eigh(li_F[np.ix_(x_index, x_index)], li_S[np.ix_(x_index, x_index)])[1][:, 0]
probe = li_mol.eval_gto("GTOval_sph", np.array([[4.0, 0.0, 0.0]]))[0]
s_coef = s_coef * np.sign(probe[s_index] @ s_coef)
p_coef = p_coef * np.sign(probe[x_index] @ p_coef)

li_s = np.zeros((mol.nao, 4))
li_xyz = np.zeros((3, mol.nao, 4))
for a in range(4):
    start = slices[a, 0]
    li_s[start + np.array(s_index), a] = s_coef
    for k in range(3):
        li_xyz[k, start + np.array(x_index) + k, a] = p_coef
li_in = -np.einsum("ak,kna->na", axes, li_xyz)
li_all = np.hstack([li_s, li_xyz[0], li_xyz[1], li_xyz[2]])

# Donors: each methyl anion is solved separately
donors = np.zeros((mol.nao, 4))
for i in range(4):
    first = 4 + 4 * i
    m_mol, m_mf = run_rhf(atoms[first:first + 4], charge=-1)
    homo = m_mf.mo_coeff[:, m_mol.nelectron // 2 - 1]
    donors[slices[first, 0]:slices[first + 3, 1], i] = homo
    near_sum = sum(donors[:, i] @ S @ li_s[:, j] for j in range(4) if j != i)
    donors[:, i] *= np.sign(near_sum)


def hybrids(lam):
    return (li_s + lam * li_in) / np.sqrt(1 + lam**2)


inward = hybrids(1.0)
r_ints = mol.intor("int1e_r")
centroid = np.array([inward[:, 0] @ r_ints[k] @ inward[:, 0] for k in range(3)]) * BOHR
inward_shift = r_li - centroid @ axes[0]
assert inward_shift > 0


def characters(X):
    """Characters of the space spanned by X, with a closure test."""
    gram = X.T @ S @ X
    result = []
    for U in U_ops:
        D = np.linalg.solve(gram, X.T @ S @ U @ X)
        assert np.max(np.abs(U @ X - X @ D)) < 1e-3  # SCF coefficient error
        result.append(np.trace(D))
    return np.array(result)


def reduction(chi):
    counts = {g: float(np.mean(chi * c)) for g, c in irreps.items()}
    assert all(abs(v - round(v)) < 1e-3 for v in counts.values())
    return {g: round(v) for g, v in counts.items() if round(v)}


def text(counts):
    return " + ".join((str(n) if n > 1 else "") + g for g, n in counts.items())


chi_d, chi_l = characters(donors), characters(inward)
red_d, red_l = reduction(chi_d), reduction(chi_l)
red_front, red_all = reduction(characters(front)), reduction(characters(li_all))
assert red_d == red_l == red_front == {"A1": 1, "T2": 1}
assert red_all == {"A1": 2, "E": 1, "T1": 1, "T2": 3}
classes = {"E": (1, 3), "C3": (1, 0), "C2": (1, -1), "S4": (-1, -1), "sd": (-1, 1)}


def class_text(chi):
    words = []
    for label, (d, t) in classes.items():
        values = chi[(det == d) & (np.abs(tr - t) < 1e-9)]
        assert np.ptp(values) < 1e-3
        words.append(f"{label}:{abs(round(values.mean()))}")
        assert values.mean() > -1e-3
    return " ".join(words)


P = {"A1": sum(U_ops) / 24,
     "T2": 3 * sum(R[2, 2] * U for R, U in zip(ops, U_ops)) / 24}
salc = {"A1": np.ones(4) / 2, "T2": np.array([1, -1, -1, 1]) / 2}


def remove_rest(X):
    """Remove the core and C-H bonding orbitals."""
    return X - rest @ (rest.T @ S @ X)


def lowest(X, gamma):
    Y = P[gamma] @ remove_rest(X)
    weight, vec = eigh(Y.T @ S @ Y)
    keep = weight > 1e-6
    Q = Y @ vec[:, keep] / np.sqrt(weight[keep])
    return eigh(Q.T @ F @ Q, eigvals_only=True)[0]


a1_weight = np.diag(front.T @ S @ P["A1"] @ front)
a1_index = int(np.argmax(a1_weight))
t2_index = [k for k in range(4) if k != a1_index]
front_energy = energy[n_occ - 4:n_occ]
assert np.ptp(front_energy[t2_index]) < 1e-3
full = {"A1": front_energy[a1_index], "T2": front_energy[t2_index].mean()}
bare = {g: lowest(donors, g) for g in P}
eight = {g: lowest(np.hstack([donors, inward]), g) for g in P}
twenty = {g: lowest(np.hstack([donors, li_all]), g) for g in P}
for g in P:
    assert full[g] <= twenty[g] + 1e-3
    assert twenty[g] <= eight[g] + 1e-6
    assert bare[g] - eight[g] > 1e-5

# Two-level equations against the complete eight-orbital diagonalization
B = remove_rest(np.hstack([donors, inward]))
F8, S8 = B.T @ F @ B, B.T @ S @ B
two_level, predicted = {}, []
for g, k, copies in (("A1", 3, 1), ("T2", -1, 3)):
    def adapted(M):
        return M[0, 0] + k * M[0, 1], M[4, 4] + k * M[4, 5], M[0, 4] + k * M[0, 5]
    fc, fl, fx = adapted(F8)
    sc, sl, sx = adapted(S8)
    ec, el = fc / sc, fl / sl
    H, ov = fx / np.sqrt(sc * sl), sx / np.sqrt(sc * sl)
    roots = np.sort(np.roots([1 - ov**2, -(ec + el) + 2 * H * ov, ec * el - H**2]).real)
    two_level[g] = (ec, el, H, ov, roots[0], roots[1])
    predicted += list(roots) * copies
assert np.allclose(np.sort(predicted), eigh(F8, S8, eigvals_only=True), atol=2e-3)

# Composition at which the T2 coupling vanishes despite equal symmetry
d_t2 = remove_rest(donors) @ salc["T2"]
s_t2 = remove_rest(li_s) @ salc["T2"]
p_t2 = remove_rest(li_in) @ salc["T2"]
e_t2 = (d_t2 @ F @ d_t2) / (d_t2 @ S @ d_t2)
K = F - e_t2 * S
h_s, h_p = d_t2 @ K @ s_t2, d_t2 @ K @ p_t2
lam_zero = -h_s / h_p
drop_zero = bare["T2"] - lowest(np.hstack([donors, hybrids(lam_zero)]), "T2")
assert abs(drop_zero) < 1e-5

scan = []
for name, lam in (("s", 0.0), ("inward sp", 1.0),
                  ("inward sp3", np.sqrt(3)), ("outward sp", -1.0)):
    L = hybrids(lam)
    M = donors.T @ S @ L
    far, near = M[0, 0], M[0, 1]
    for g, formula in (("A1", far + 3 * near), ("T2", far - near)):
        assert abs(salc[g] @ M @ salc[g] - formula) < 1e-4
    drops = [bare[g] - lowest(np.hstack([donors, L]), g) for g in P]
    scan.append((name, near, far, far + 3 * near, far - near, *drops))


def captured(X):
    Z = remove_rest(X)
    b = Z.T @ S @ front
    part = np.diag(b.T @ np.linalg.solve(Z.T @ S @ Z, b))
    return part[a1_index], part[t2_index].mean()


# Equivalent face-centred orbitals of the same four filled levels
left, _, right = np.linalg.svd(front.T @ S @ donors)
local = front @ left @ right
F_local = local.T @ F @ local
e_local, t_local = F_local[0, 0], F_local[0, 1]
assert abs(e_local + 3 * t_local - full["A1"]) < 2e-3
assert abs(e_local - t_local - full["T2"]) < 2e-3
for R, U in zip(ops, U_ops):
    moved = local.T @ S @ U @ local
    expected = np.array([[np.linalg.norm(axes[i] - R @ axes[j]) < 1e-9
                          for j in range(4)] for i in range(4)], float)
    assert np.allclose(moved, expected, atol=1e-3)

w, v = eigh(S)
S_half = (v * np.sqrt(w)) @ v.T
mull = local[:, 0] * (S @ local[:, 0])
lowd = (S_half @ local[:, 0])**2


def shares(pop):
    atom = np.array([pop[a:b].sum() for a, b in slices])
    return atom[4:8].sum(), atom[1:4].mean(), atom[0], atom[8:].sum()


# Radial forces: all four Li, or all four rigid methyls, move outward together
occupied = mf.mo_coeff[:, :n_occ]
li_shift, me_shift = np.zeros((20, 3)), np.zeros((20, 3))
for i in range(4):
    li_shift[i] = axes[i]
    me_shift[4 + 4 * i:8 + 4 * i] = -axes[i]
li_force = force_along(atoms, li_shift, occupied, True) / 4
me_force = force_along(atoms, me_shift, occupied, True) / 4
thermal = constants.k * 298.15 / constants.e

print("Level: density-fitted RHF/6-31G, isolated (CH3Li)4")
print(f"Li-Li, Li-C, C-H: {li_li:.2f}, {li_c:.2f}, {c_h:.2f} angstrom")
print(f"Centre-Li, centre-C: {r_li:.3f}, {r_c:.3f} angstrom")
print(f"C-H tilt from outward axis; H-C-H angle: {tilt_deg:.1f}, {hch:.1f} degrees")
print(f"Lower methyl conformer: {best}")
print(f"Total energy: {mf.e_tot:.5f} hartree")
print(f"Fitting error in CH3Li, total and HOMO: {fit_total:.5f}, {fit_homo:.5f} eV")
print("Donor characters:", class_text(chi_d))
print("Inward-hybrid characters:", class_text(chi_l))
print("Donors span:", text(red_d))
print("Inward hybrids span:", text(red_l))
print("All Li 2s,2p orbitals span:", text(red_all))
print("Four highest filled orbitals span:", text(red_front))
print(f"Electrons in these four orbitals: {mol.nelectron - 2 * rest.shape[1]}")
print(f"Inward sp centroid shift towards centre: {inward_shift:.3f} angstrom")
print(f"Full RHF a1, t2 energies: {full['A1']:.3f}, {full['T2']:.3f} eV")
print(f"Highest filled level below these four: {energy[n_occ - 5]:.3f} eV")
print(f"Lowest empty RHF level: {energy[n_occ]:.3f} eV")
print("Raw overlaps by Li orbital: near, far, A1, T2 (dimensionless)")
for row in scan:
    print(f"  {row[0]}: " + ", ".join(f"{x:.4f}" for x in row[1:5]))
print("Donor-level lowering by Li orbital: A1, T2 (eV)")
for row in scan:
    print(f"  {row[0]}: {row[5]:.4f}, {row[6]:.4f}")
print(f"T2 coupling zero at lambda: {lam_zero:.4f} (dimensionless)")
print(f"T2 lowering at that lambda: {abs(drop_zero):.6f} eV")
print("Inward sp two-level data: eC, eL, H (eV), S (dimensionless)")
for g, row in two_level.items():
    print(f"  {g}: {row[0]:.4f}, {row[1]:.4f}, {row[2]:.4f}, {row[3]:.5f}")
print("Inward sp two-level roots: lower, upper (eV)")
for g, row in two_level.items():
    print(f"  {g}: {row[4]:.4f}, {row[5]:.4f}")
print("Lowest levels: donors, +4 inward sp, +all Li 2s2p, full RHF (eV)")
for g in P:
    print(f"  {g}: {bare[g]:.3f}, {eight[g]:.3f}, {twenty[g]:.3f}, {full[g]:.3f}")
print("Fraction of full a1, t2 orbitals captured (percent)")
for name, X in (("donors", donors), ("+4 inward sp", np.hstack([donors, inward])),
                ("+all Li 2s2p", np.hstack([donors, li_all]))):
    c = captured(X)
    print(f"  {name}: {100 * c[0]:.2f}, {100 * c[1]:.2f}")
print(f"Equivalent-orbital energy, coupling: {e_local:.3f}, {t_local:.3f} eV")
print("Equivalent-orbital shares: own CH3, each near Li, far Li, other CH3 (%)")
for name, pop in (("Mulliken", mull), ("Lowdin", lowd)):
    print(f"  {name}: " + ", ".join(f"{100 * x:.2f}" for x in shares(pop)))
print(f"Concerted methyl-turning energy per CH3: {turn_energy:.4f} eV")
print(f"Thermal energy kT at 298.15 K: {thermal:.4f} eV")
print(f"Outward force on each Li, CH3: {li_force:.3f}, {me_force:.3f} eV/angstrom")
print("all assertions hold")
```

Printed output:

```
Level: density-fitted RHF/6-31G, isolated (CH3Li)4
Li-Li, Li-C, C-H: 2.40, 2.20, 1.10 angstrom
Centre-Li, centre-C: 1.470, 2.199 angstrom
C-H tilt from outward axis; H-C-H angle: 68.0, 106.8 degrees
Lower methyl conformer: eclipsed
Total energy: -188.20381 hartree
Fitting error in CH3Li, total and HOMO: 0.00011, 0.00017 eV
Donor characters: E:4 C3:1 C2:0 S4:0 sd:2
Inward-hybrid characters: E:4 C3:1 C2:0 S4:0 sd:2
Donors span: A1 + T2
Inward hybrids span: A1 + T2
All Li 2s,2p orbitals span: 2A1 + E + T1 + 3T2
Four highest filled orbitals span: A1 + T2
Electrons in these four orbitals: 8
Inward sp centroid shift towards centre: 1.227 angstrom
Full RHF a1, t2 energies: -10.755, -8.795 eV
Highest filled level below these four: -13.871 eV
Lowest empty RHF level: 1.135 eV
Raw overlaps by Li orbital: near, far, A1, T2 (dimensionless)
  s: 0.2403, 0.1345, 0.8553, -0.1058
  inward sp: 0.3270, 0.2623, 1.2431, -0.0647
  inward sp3: 0.3125, 0.2720, 1.2095, -0.0405
  outward sp: 0.0128, -0.0721, -0.0336, -0.0849
Donor-level lowering by Li orbital: A1, T2 (eV)
  s: 0.1314, 0.0295
  inward sp: 0.2293, 0.0398
  inward sp3: 0.2457, 0.0080
  outward sp: 0.0000, 0.0051
T2 coupling zero at lambda: 62.8664 (dimensionless)
T2 lowering at that lambda: 0.000000 eV
Inward sp two-level data: eC, eL, H (eV), S (dimensionless)
  A1: -10.3450, -1.2664, -8.4471, 0.66067
  T2: -8.5043, 3.2801, 2.7770, -0.24476
Inward sp two-level roots: lower, upper (eV)
  A1: -10.5743, 9.7758
  T2: -8.5440, 4.4330
Lowest levels: donors, +4 inward sp, +all Li 2s2p, full RHF (eV)
  A1: -10.345, -10.574, -10.594, -10.755
  T2: -8.504, -8.544, -8.620, -8.795
Fraction of full a1, t2 orbitals captured (percent)
  donors: 98.21, 98.62
  +4 inward sp: 99.33, 98.75
  +all Li 2s2p: 99.49, 99.16
Equivalent-orbital energy, coupling: -9.285, -0.490 eV
Equivalent-orbital shares: own CH3, each near Li, far Li, other CH3 (%)
  Mulliken: 84.73, 3.81, 3.99, -0.14
  Lowdin: 82.08, 5.53, 0.50, 0.83
Concerted methyl-turning energy per CH3: 0.0219 eV
Thermal energy kT at 298.15 K: 0.0257 eV
Outward force on each Li, CH3: 0.031, 0.392 eV/angstrom
all assertions hold
```
